# Depolarizing field in a shorted ferroelectric and oxide gate stack: a program that tests the result

```python
"""Depolarizing field of a shorted ferroelectric/oxide gate stack.

Result under test, for metallic electrodes at equal electrostatic potential:
    E_f = -P / (eps0*(eps_f + eps_i*d_f/d_i)),   E_i = -E_f*d_f/d_i
d_f, d_i     : ferroelectric and oxide thickness (m)
eps_f, eps_i : relative permittivities (eps_f is the linear background)
P            : rigid polarization, positive from gate to channel (C/m^2)
E_f, E_i     : fields in ferroelectric and oxide, positive gate to channel
trapped      : free sheet charge at the ferroelectric/oxide interface (C/m^2)
V            : gate potential minus channel surface potential (V)
The program also sizes breakdown, a silicon channel, work functions,
a polarization that yields to the field, and tunnelling.
"""
import numpy as np
import mpmath as mp
from scipy.constants import epsilon_0 as eps0, e, k, h, hbar, m_e
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit, gamma

MVCM = 1e8  # V/m in one MV/cm


def stack_fields(d_f, d_i, eps_f, eps_i, P, trapped=0.0, V=0.0):
    """Derived closed formula for the two fields."""
    E_f = (eps_i*V/d_i - (P + trapped)/eps0)/(eps_f + eps_i*d_f/d_i)
    return E_f, (V - E_f*d_f)/d_i


def poisson_fields(d_f, d_i, eps_f, eps_i, P, trapped=0.0, V=0.0):
    """Finite-volume solution of div(D) = free charge on a grid."""
    n_f, n_i = 30, 12
    width = np.r_[np.full(n_f, d_f/n_f), np.full(n_i, d_i/n_i)]
    cap = eps0*np.r_[np.full(n_f, eps_f), np.full(n_i, eps_i)]/width
    pol = np.r_[np.full(n_f, P), np.zeros(n_i)]
    n = n_f + n_i
    matrix = np.zeros((n + 1, n + 1))
    rhs = np.zeros(n + 1)
    matrix[0, 0] = matrix[n, n] = cap[0]
    rhs[0] = cap[0]*V
    for j in range(1, n):
        matrix[j, j - 1] = -cap[j - 1]
        matrix[j, j] = cap[j - 1] + cap[j]
        matrix[j, j + 1] = -cap[j]
        rhs[j] = pol[j - 1] - pol[j] + (trapped if j == n_f else 0.0)
    phi = np.linalg.solve(matrix, rhs)
    field = -np.diff(phi)/width
    return field[:n_f].mean(), field[n_f:].mean()


# ---- ideal stack ---------------------------------------------------------
d_f, d_i, eps_f, eps_i, P = 10e-9, 1e-9, 30.0, 3.9, 0.1
stack = (d_f, d_i, eps_f, eps_i)
cases = [(*stack, P, 0.0, 0.0), (7e-9, 2e-9, 22.0, 9.0, -0.17, 0.04, 0.8),
         (25e-9, 0.6e-9, 80.0, 3.9, 0.06, -0.02, -1.1)]
for case in cases:
    assert np.allclose(stack_fields(*case), poisson_fields(*case),
                       rtol=1e-8, atol=1.0)
E_f, E_i = stack_fields(*stack, P)
assert abs(abs(E_f)/1e6 - 164) < 1 and E_f*P < 0
D = eps0*eps_i*E_i
share = (d_f/eps_f)/(d_f/eps_f + d_i/eps_i)
E_f_grid, E_i_grid = poisson_fields(*stack, P)
assert abs((eps0*eps_f*E_f_grid + P)/P - share) < 1e-8
open_limit = -P/(eps0*eps_f)
thick = poisson_fields(d_f, 1e-3, eps_f, eps_i, P)[0]
thin = poisson_fields(d_f, 1e-15, eps_f, eps_i, P)[0]
assert abs(thick/open_limit - 1) < 1e-3
assert abs(thin/open_limit) < 1e-4
assert max(np.abs(poisson_fields(*stack, P, -P))) < 10.0  # full cancellation

# ---- oxide breakdown -----------------------------------------------------
E_break = 10*MVCM
P_break = P*E_break/E_i
assert abs(poisson_fields(*stack, P_break)[1]/E_break - 1) < 1e-8

# ---- p-type silicon in place of the metallic channel ---------------------
T = 300.0
kT = k*T
eps_si, gap, mass_n, mass_p, acceptors = 11.7, 1.12, 1.08, 0.81, 1e24
N_c, N_v = [2*(2*np.pi*m*m_e*kT/h**2)**1.5 for m in (mass_n, mass_p)]
nodes, weights = np.polynomial.legendre.leggauss(300)


def fermi(order, eta):
    """Normalized Fermi-Dirac integral."""
    top = np.sqrt(max(eta, 0.0) + 40.0)
    t = 0.5*top*(nodes + 1)
    f = 2*t**(2*order + 1)*expit(eta - t*t)
    return 0.5*top*np.dot(weights, f)/gamma(order + 1)


for order in (0.5, 1.5):
    reference = float(mp.re(-mp.polylog(order + 1, -mp.e**2)))
    assert abs(fermi(order, 2.0)/reference - 1) < 1e-7
eta_p0 = brentq(lambda x: N_v*fermi(0.5, x) - acceptors, -20, 5, xtol=1e-13)
eta_n0 = -gap*e/kT - eta_p0
fixed = N_v*fermi(0.5, eta_p0) - N_c*fermi(0.5, eta_n0)


def charge_density(psi):
    u = e*psi/kT
    return e*(N_v*fermi(0.5, eta_p0 - u) - N_c*fermi(0.5, eta_n0 + u) - fixed)


def silicon_displacement(psi):
    """Surface displacement from the first integral of Poisson's equation."""
    u = e*psi/kT
    pressure = kT*(N_c*(fermi(1.5, eta_n0 + u) - fermi(1.5, eta_n0))
                   + N_v*(fermi(1.5, eta_p0 - u) - fermi(1.5, eta_p0))
                   + fixed*u)
    return np.sign(psi)*np.sqrt(2*eps0*eps_si*max(pressure, 0.0))


def silicon_stack(pol):
    def mismatch(psi):
        oxide_field = stack_fields(*stack, pol, V=-psi)[1]
        return eps0*eps_i*oxide_field - silicon_displacement(psi)
    low, high = (0.0, 2.5) if pol > 0 else (-1.5, 0.0)
    psi = brentq(mismatch, low, high, xtol=1e-12)
    return psi, *stack_fields(*stack, pol, V=-psi)


def integrated_displacement(psi_surface):
    """Integrate Poisson's equation from the neutral bulk to the surface."""
    sign = np.sign(psi_surface)
    debye = np.sqrt(eps0*eps_si*kT/(e*e*fixed))*1e9

    def slope(x, y):
        return [y[1], -charge_density(y[0])/(eps0*eps_si)*1e-18]

    def reached(x, y):
        return sign*(y[0] - psi_surface)
    reached.terminal = True
    start = 1e-4*sign
    run = solve_ivp(slope, (0, 500), [start, start/debye], events=reached,
                    rtol=1e-9, atol=1e-12)
    assert len(run.y_events[0]) == 1
    return run.y_events[0][0][1]*1e9*eps0*eps_si


psi_inv, E_f_inv, E_i_inv = silicon_stack(P)
psi_acc, E_f_acc, E_i_acc = silicon_stack(-P)
for psi in (psi_inv, psi_acc):
    ratio = integrated_displacement(psi)/silicon_displacement(psi)
    assert abs(ratio - 1) < 1e-3
assert abs(E_f_inv) > abs(E_f_acc) > abs(E_f)
sheet_inv = eps0*eps_i*E_i_inv/e
fermi_depth = (eta_n0*kT + e*psi_inv)/e
assert fermi_depth > kT/e  # electrons at the surface are degenerate

# ---- work-function mismatch ----------------------------------------------
mismatch_eV = 0.5
shift_work = abs(poisson_fields(*stack, P, V=mismatch_eV)[0] - E_f_grid)
assert abs(shift_work*(d_f + eps_f*d_i/eps_i)/mismatch_eV - 1) < 1e-7

# ---- polarization that yields to its own field ---------------------------
E_c = 1*MVCM
A = 3*np.sqrt(3)*E_c/(2*P)
K = abs(E_f)/P
trial = np.linspace(0, P, 20001)
assert abs(np.max(A*trial - A*trial**3/P**2)/E_c - 1) < 1e-6
assert K < A
P_soft = P*np.sqrt(1 - K/A)


def energy(x):
    pol = x*P
    f, i = poisson_fields(*stack, pol)
    landau = -A*pol**2/2 + A*pol**4/(4*P**2)
    return d_f*(landau + eps0*eps_f*f*f/2) + d_i*eps0*eps_i*i*i/2


best = minimize_scalar(energy, bounds=(0.05, 1.2), method="bounded",
                       options={"xatol": 1e-9})
assert abs(best.x*P/P_soft - 1) < 1e-4
E_f_soft, E_i_soft = stack_fields(*stack, P_soft)

# ---- tunnelling through the oxide ----------------------------------------
barrier, mass_ox, lead_fermi = 3.1, 0.5, 5.0  # eV, m_e, eV
drop = E_i*d_i


def wkb(depth):
    """Transmission at energy 'depth' (eV) below the channel Fermi level."""
    near = barrier + depth
    far = near - drop
    action = 4*np.sqrt(2*mass_ox*m_e*e)/(3*hbar*E_i)*(near**1.5 - far**1.5)
    return np.exp(-action)


for depth in (0.0, 1.0):
    action = quad(lambda x: 2*np.sqrt(2*mass_ox*m_e*e*(
        barrier + depth - drop*x))/hbar*d_i, 0, 1)[0]
    assert abs(np.exp(-action)/wkb(depth) - 1) < 1e-7

unit = 2*m_e*e/hbar**2*1e-18  # 1/(eV nm^2)
k_left, k_right = np.sqrt(unit*lead_fermi), np.sqrt(unit*(lead_fermi + drop))
d_nm = d_i*1e9
wave = solve_ivp(
    lambda x, y: [y[1], unit*mass_ox*(barrier - drop*x/d_nm)*y[0]],
    (d_nm, 0), np.array([1.0, 1j*k_right*mass_ox], dtype=complex),
    rtol=1e-9, atol=1e-11)
u, du = wave.y[:, -1]
incident = 0.5*(u + du/mass_ox/(1j*k_left))
T_full = k_right/k_left/abs(incident)**2
T_wkb = wkb(0.0)
assert 1 < T_full/T_wkb < 10  # WKB omits a prefactor of order one to ten

supply = 4*np.pi*m_e*e/h**3*e**2
J = supply*(quad(lambda w: w*wkb(w), 0, drop)[0]
            + quad(lambda w: drop*wkb(w), drop, lead_fermi)[0])
n_k = 1500
k_top = np.sqrt(2*m_e*e*lead_fermi)/hbar
k_mid = (np.arange(n_k) + 0.5)*k_top/n_k
E_k = (hbar*k_mid)**2/(2*m_e*e)
total = E_k[:, None] + E_k[None, :]
open_states = (total < lead_fermi) & (total > lead_fermi - drop)
rate = hbar*k_mid/m_e*wkb(lead_fermi - E_k)
J_sum = e*2/(2*np.pi)**3*2*np.pi*(k_top/n_k)**2*np.sum(
    rate[:, None]*k_mid[None, :]*open_states)
assert abs(J_sum/J - 1) < 0.01  # midpoint grid with a sharp Fermi edge
fill_time = P/J

# ---- report --------------------------------------------------------------
print("INPUTS")
print(f"ferroelectric thickness        {d_f*1e9:.1f} nm")
print(f"oxide thickness                {d_i*1e9:.1f} nm")
print(f"relative permittivities        {eps_f:.1f}, {eps_i:.1f}")
print(f"polarization                   {P*100:.1f} uC/cm2 = {P:.2f} C/m2")
print("IDEAL METALLIC STACK")
print(f"eps_i*d_f/d_i                  {eps_i*d_f/d_i:.2f}")
print(f"eps_f + eps_i*d_f/d_i          {eps_f + eps_i*d_f/d_i:.2f}")
print(f"ferroelectric field            {E_f/MVCM:.3f} MV/cm")
print(f"  same, converted              {E_f/1e6:.1f} MV/m")
print(f"  same, Poisson grid           {E_f_grid/MVCM:.3f} MV/cm")
print(f"oxide field                    {E_i/MVCM:.2f} MV/cm")
print(f"ferroelectric voltage drop     {E_f*d_f:.3f} V")
print(f"oxide voltage drop             {E_i*d_i:.3f} V")
print(f"electrode charge D             {D*100:.2f} uC/cm2")
print(f"compensated share D/P          {share:.3f}")
print(f"thick-oxide limit of E_f       {open_limit/MVCM:.2f} MV/cm")
print("BREAKDOWN")
print(f"rough oxide strength (input)   {E_break/MVCM:.0f} MV/cm")
print(f"oxide field / strength         {E_i/E_break:.2f}")
print(f"P that reaches the strength    {P_break*100:.2f} uC/cm2")
print("SILICON CHANNEL, rigid P, equal work functions, no confinement")
print(f"temperature                    {T:.0f} K")
print(f"acceptor density               {acceptors*1e-6:.1e} cm-3")
print(f"Si permittivity, gap           {eps_si:.1f}, {gap:.2f} eV")
print(f"electron, hole DOS masses      {mass_n:.2f}, {mass_p:.2f} m_e")
print(f"inversion: band bending        {psi_inv:.3f} V")
print(f"inversion: E_f                 {E_f_inv/MVCM:.2f} MV/cm")
print(f"inversion: oxide field         {E_i_inv/MVCM:.2f} MV/cm")
print(f"inversion: rise of |E_f|       {100*(E_f_inv/E_f-1):.1f} %")
print(f"inversion: total sheet charge  {sheet_inv*1e-4:.2e} e/cm2")
print(f"inversion: E_F above band edge {fermi_depth:.3f} eV")
print(f"accumulation: band bending     {psi_acc:.3f} V")
print(f"accumulation: E_f (P reversed) {E_f_acc/MVCM:.2f} MV/cm")
print(f"accumulation: rise of |E_f|    {100*(abs(E_f_acc/E_f)-1):.1f} %")
print("WORK FUNCTIONS")
print(f"mismatch (input)               {mismatch_eV:.1f} eV")
print(f"shift of E_f, either sign      {shift_work/MVCM:.3f} MV/cm")
print("YIELDING POLARIZATION, uniform Landau film, eps_f as background")
print(f"rough coercive field (input)   {E_c/MVCM:.1f} MV/cm")
print(f"K/A                            {K/A:.3f}")
print(f"relaxed polarization           {P_soft*100:.2f} uC/cm2")
print(f"  same, energy minimum         {best.x*P*100:.2f} uC/cm2")
print(f"relaxed E_f                    {E_f_soft/MVCM:.3f} MV/cm")
print(f"relaxed oxide field            {E_i_soft/MVCM:.2f} MV/cm")
print("TUNNELLING, rigid P, empty final states")
print(f"barrier, oxide mass            {barrier:.1f} eV, {mass_ox:.1f} m_e")
print(f"lead Fermi energy              {lead_fermi:.1f} eV")
print(f"WKB transmission at E_F        {T_wkb:.1e}")
print(f"full-wave / WKB transmission   {T_full/T_wkb:.1f}")
print(f"initial WKB current density    {J*1e-4:.0e} A/cm2")
print(f"time P/J at initial rate       {fill_time*1e9:.1g} ns")
print("every check passed")
```

Running it gives:

```
INPUTS
ferroelectric thickness        10.0 nm
oxide thickness                1.0 nm
relative permittivities        30.0, 3.9
polarization                   10.0 uC/cm2 = 0.10 C/m2
IDEAL METALLIC STACK
eps_i*d_f/d_i                  39.00
eps_f + eps_i*d_f/d_i          69.00
ferroelectric field            -1.637 MV/cm
  same, converted              -163.7 MV/m
  same, Poisson grid           -1.637 MV/cm
oxide field                    16.37 MV/cm
ferroelectric voltage drop     -1.637 V
oxide voltage drop             1.637 V
electrode charge D             5.65 uC/cm2
compensated share D/P          0.565
thick-oxide limit of E_f       -3.76 MV/cm
BREAKDOWN
rough oxide strength (input)   10 MV/cm
oxide field / strength         1.64
P that reaches the strength    6.11 uC/cm2
SILICON CHANNEL, rigid P, equal work functions, no confinement
temperature                    300 K
acceptor density               1.0e+18 cm-3
Si permittivity, gap           11.7, 1.12 eV
electron, hole DOS masses      1.08, 0.81 m_e
inversion: band bending        1.249 V
inversion: E_f                 -2.34 MV/cm
inversion: oxide field         10.94 MV/cm
inversion: rise of |E_f|       43.1 %
inversion: total sheet charge  2.36e+13 e/cm2
inversion: E_F above band edge 0.203 eV
accumulation: band bending     -0.391 V
accumulation: E_f (P reversed) 1.86 MV/cm
accumulation: rise of |E_f|    13.5 %
WORK FUNCTIONS
mismatch (input)               0.5 eV
shift of E_f, either sign      0.283 MV/cm
YIELDING POLARIZATION, uniform Landau film, eps_f as background
rough coercive field (input)   1.0 MV/cm
K/A                            0.630
relaxed polarization           6.08 uC/cm2
  same, energy minimum         6.08 uC/cm2
relaxed E_f                    -0.996 MV/cm
relaxed oxide field            9.96 MV/cm
TUNNELLING, rigid P, empty final states
barrier, oxide mass            3.1 eV, 0.5 m_e
lead Fermi energy              5.0 eV
WKB transmission at E_F        1.9e-05
full-wave / WKB transmission   3.7
initial WKB current density    6e+04 A/cm2
time P/J at initial rate       0.2 ns
every check passed
```
